# Predictor-corrector iteration for Schrödinger-Poisson calculations in a polar well: test program

```python
"""Predictor-corrector iteration for the Schrodinger-Poisson problem of a polar well.

Result under test: with A the Poisson operator, X the static density response
(dn = -X dU) and D the local response used by the predictor, the outer iteration
has the error matrix (A+D)^-1 (D-X), whose eigenvalues lie between -1 and 1, so it
converges locally without damping.  Simple density mixing with fraction alpha
converges locally only if alpha < 2/(1+lambda_max), lambda_max = max eig of A^-1 X.

Symbols: U electrostatic potential energy of an electron (eV), chemical potential 0,
band = conduction-band offset (eV), n electron density (nm^-3), lengths in nm.
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, solveh_banded
from scipy.special import ai_zeros, expit

E_OVER_EPS0 = C.e / C.epsilon_0 * 1e9                   # eV nm
HBAR2_2M = C.hbar**2 / (2 * C.m_e) / C.e * 1e18         # eV nm^2
KB = C.k / C.e                                          # eV/K

# Rough typical values for a gated AlGaN/GaN structure with about 25 % Al
BARRIER, CHANNEL = 20.0, 40.0        # nm
SIGMA_UC = 2.0                       # polarisation sheet charge, uC/cm2
OFFSET, GATE, BACK = 0.35, 1.30, 0.60   # eV
MASS, EPS, GAP = 0.20, 10.0, 3.4     # electron masses, relative, eV
BREAKDOWN = 3.0                      # MV/cm, rough
SIGMA = SIGMA_UC * 1e-2 / C.e * 1e-18   # nm^-2
LENGTH = BARRIER + CHANNEL


class Well:
    def __init__(self, h=0.25, mass=MASS, temperature=300.0):
        self.h, self.kT = h, KB * temperature
        self.size = int(round(LENGTH / h)) - 1
        self.z = h * np.arange(1, self.size + 1)
        self.hop = HBAR2_2M / mass
        self.dos = 1 / (2 * np.pi * self.hop)           # per eV nm^2
        self.iface = int(round(BARRIER / h)) - 1
        self.band = np.zeros(self.size)
        self.band[:self.iface] = OFFSET
        self.band[self.iface] = OFFSET / 2
        self.c = EPS / E_OVER_EPS0 / h**2
        self.source = np.zeros(self.size)
        self.source[self.iface] -= SIGMA / h
        self.source[0] += self.c * (GATE - OFFSET)
        self.source[-1] += self.c * BACK
        self.newton_steps, self.worst_drop = [], 0.0

    def matrix(self):
        one = np.ones(self.size - 1)
        return self.c * (2 * np.eye(self.size) - np.diag(one, 1) - np.diag(one, -1))

    def apply_poisson(self, U):
        out = 2 * U
        out[1:] -= U[:-1]
        out[:-1] -= U[1:]
        return self.c * out

    def invert_poisson(self, rhs, extra=0.0):
        ab = np.empty((2, self.size))
        ab[0] = -self.c
        ab[1] = 2 * self.c + extra
        return solveh_banded(ab, rhs)

    def occupation(self, E):
        return self.dos * self.kT * np.logaddexp(0, -E / self.kT)

    def weight(self, E):
        return self.dos * expit(-E / self.kT)

    def states(self, U, full=False):
        edge = U + self.band
        diag = 2 * self.hop / self.h**2 + edge
        off = np.full(self.size - 1, -self.hop / self.h**2)
        if full:
            return eigh_tridiagonal(diag, off)
        top = max(30 * self.kT, edge.min() + 1.0)   # states above are empty
        return eigh_tridiagonal(diag, off, select='v',
                                select_range=(edge.min() - 1.0, top))

    def density(self, U):
        E, v = self.states(U)
        return v**2 @ self.occupation(E) / self.h

    def pc_step(self, U):
        """New states, then the nonlinear Poisson equation by undamped Newton."""
        E, v = self.states(U)
        prob = v**2 / self.h
        W = U.copy()
        for k in range(1, 101):
            levels = E[None, :] + (W - U)[:, None]
            n = np.sum(prob * self.occupation(levels), axis=1)
            D = np.sum(prob * self.weight(levels), axis=1)
            step = -self.invert_poisson(self.apply_poisson(W) - n - self.source, D)
            W = W + step
            if k > 1:
                self.worst_drop = min(self.worst_drop, step.min())
            if np.abs(step).max() < 1e-10:
                self.newton_steps.append(k)
                return W
        raise RuntimeError("inner Newton iteration did not converge")

    def solve(self, U):
        history = [U]
        for _ in range(100):
            history.append(self.pc_step(history[-1]))
            if np.abs(history[-1] - history[-2]).max() < 1e-9:
                return history
        raise RuntimeError("outer iteration did not converge")

    def response(self, U):
        """Local response D and full static response X from all states."""
        E, v = self.states(U, full=True)
        F = self.occupation(E)
        dE = E[:, None] - E
        close = np.abs(dE) < 1e-6
        w = np.where(close, self.weight((E[:, None] + E) / 2),
                     -(F[:, None] - F) / np.where(close, 1.0, dE))
        busy = E < 30 * self.kT
        count = np.where(busy, 1.0, 2.0)    # busy-empty pairs occur twice
        X = np.zeros((self.size, self.size))
        for i in np.flatnonzero(busy):
            X += np.outer(v[:, i], v[:, i]) * ((v * (w[i] * count)) @ v.T)
        return v**2 @ self.weight(E) / self.h, X / self.h

    def trial_density(self):
        x = np.maximum(self.z - BARRIER, 0)
        return 0.7 * SIGMA * 0.5 * x**2 * np.exp(-x)

    def summary(self, U):
        E, _ = self.states(U)
        return self.h * self.density(U).sum(), E[0], E[1]


def mix(well, n, alpha, steps, target, tol):
    errors = []
    for _ in range(steps + 1):
        U = well.invert_poisson(n + well.source)
        errors.append(np.abs(U - target).max())
        if errors[-1] < tol:
            break
        n = n + alpha * (well.density(U) - n)
    return np.array(errors)


well = Well()
TOL = 1e-6

# Discretised levels against Airy zeros; occupation against quadrature
slope = 0.15
E_lin, _ = well.states(slope * well.z - 1.5 - well.band)
airy = (well.hop * slope**2)**(1 / 3) * -ai_zeros(3)[0]
assert np.all(np.abs((E_lin[:3] + 1.5) / airy - 1) < 0.01)
filled = quad(lambda E: well.dos * expit(-E / well.kT), -0.08, 1.5, points=[0.0, 0.2])[0]
assert abs(filled / well.occupation(-0.08) - 1) < 1e-6

# Predictor-corrector from a trial density and from an empty well
n_trial = well.trial_density()
U_trial = well.invert_poisson(n_trial + well.source)
history = well.solve(U_trial)
newton_trial = list(well.newton_steps)
U = well.pc_step(history[-1])
n = well.density(U)
pc_err = np.array([np.abs(x - U).max() for x in history])
pc_count = int(np.argmax(pc_err < TOL))
empty = well.solve(well.invert_poisson(well.source))
empty_err = np.array([np.abs(x - U).max() for x in empty])
empty_count = int(np.argmax(empty_err < TOL))
assert empty_err[-1] < 1e-7
assert well.worst_drop > -1e-9          # Newton iterates rise after the first step

# Static response against finite differences of the computed density
D, X = well.response(U)
probe = np.sin(3 * np.pi * well.z / LENGTH) + 0.5 * np.cos(0.7 * well.z)
s = 1e-4
numeric = (well.density(U + s * probe) - well.density(U - s * probe)) / (2 * s)
fd_error = np.abs(numeric + X @ probe).max() / np.abs(numeric).max()
assert fd_error < 1e-3
assert np.abs(X.sum(axis=1) - D).max() < 1e-8 * D.max()

# Error multipliers of both schemes, checked on the nonlinear maps
A = well.matrix()
lam, Y = eigh(X, A)
lam_max = lam[-1]
assert lam[0] > -1e-8
alpha_c = 2 / (1 + lam_max)
y = Y[:, -1] / np.abs(Y[:, -1]).max() * 1e-5
dn = well.apply_poisson(y)
dn_out = well.density(well.invert_poisson(n + dn + well.source)) - well.density(
    well.invert_poisson(n + well.source))
assert np.linalg.norm(dn_out + lam_max * dn) < 0.02 * np.linalg.norm(lam_max * dn)
mu, P = eigh(np.diag(D) - X, A + np.diag(D))
assert -1 < mu[0] and mu[-1] < 1
top = int(np.argmax(np.abs(mu)))
rate_pc = abs(mu[top])
p = P[:, top] / np.abs(P[:, top]).max() * 1e-5
moved = well.pc_step(U + p) - well.pc_step(U)
assert np.linalg.norm(moved - mu[top] * p) < 0.02 * np.linalg.norm(mu[top] * p)

# Stability limit of mixing from both sides, starting next to the solution
below = mix(well, n + dn, 0.9 * alpha_c, 40, U, 0.0)
above = mix(well, n + dn, 1.1 * alpha_c, 40, U, 0.0)
assert below[-1] < 1e-7 and above[-2:].max() > 1e-3

# Mixing from the trial density
LIMIT = 600
runs = {f: mix(well, n_trial, f * alpha_c, LIMIT, U, TOL) for f in (0.5, 0.9, 1.1)}
assert runs[0.5][-1] < TOL and runs[1.1].min() > TOL
half = runs[0.5]
slow_rate = (half[-1] / half[-41])**(1 / 40)
assert abs(slow_rate - (1 - 0.5 * alpha_c)) < 0.01

# Eigenvalue bound on random wells
rng = np.random.default_rng(5)
low, high = 1.0, -1.0
TRIALS = 30
for T in np.geomspace(20, 600, TRIALS):
    rw = Well(h=0.5, temperature=T)
    modes = np.arange(1, 9)
    Ur = np.sin(np.outer(rw.z, modes) * np.pi / LENGTH) @ rng.normal(0, 0.3, 8) - 0.2
    Dr, Xr = rw.response(Ur)
    assert np.linalg.eigvalsh(2 * np.diag(Dr) - Xr)[0] > -1e-9
    m = eigh(np.diag(Dr) - Xr, rw.matrix() + np.diag(Dr), eigvals_only=True)
    low, high = min(low, m[0]), max(high, m[-1])
assert -1 < low and high < 1

# Grid convergence
ns, E1, E2 = well.summary(U)
fine = Well(h=0.125)
ns_f, E1_f, E2_f = fine.summary(
    fine.solve(fine.invert_poisson(fine.trial_density() + fine.source))[-1])
assert abs(ns_f / ns - 1) < 0.01 and abs((E2_f - E1_f) / (E2 - E1) - 1) < 0.02

# Neglected effects
E, v = well.states(U)
edge = U + well.band
p1 = v[:, 0]**2
in_barrier = p1[:well.iface].sum() + p1[well.iface] / 2
kinetic = E1 - p1 @ edge
growth = 2 * (1 - MASS)**2 / GAP * (kinetic + max(0.0, -E1))
heavy = Well(mass=MASS * (1 + growth))
ns_m, E1_m, E2_m = heavy.summary(heavy.solve(U)[-1])
hot = Well(temperature=450.0)
ns_h, E1_h, E2_h = hot.summary(hot.solve(U)[-1])
xw = Well()
base, Ux, nx, ns_old = xw.band.copy(), U, n, ns
for _ in range(12):
    vx = -(3 / np.pi)**(1 / 3) * E_OVER_EPS0 / (4 * np.pi * EPS) * np.cbrt(nx)
    xw.band = base + vx
    Ux = xw.solve(Ux)[-1]
    nx = xw.density(Ux)
    ns_x, E1_x, E2_x = xw.summary(Ux)
    change, ns_old = abs(ns_x / ns_old - 1), ns_x
assert change < 1e-4
wall = np.maximum(edge[:well.iface] - E1, 0)
log_T = -2 * well.h * np.sqrt(wall / well.hop).sum() / np.log(10)
F_bar = 10 * (GATE - OFFSET - U[well.iface]) / BARRIER
F_ch = 10 * (U[well.iface + 1] - U[well.iface]) / well.h


def reached(err):
    return f"{len(err) - 1}" if err[-1] < TOL else f"not reached in {LIMIT}"


print(f"barrier, channel thickness: {BARRIER:.0f}, {CHANNEL:.0f} nm; grid {well.h} nm")
print(f"polarisation charge: {SIGMA_UC:.2f} uC/cm2 = {SIGMA*100:.2f} 1e12 cm^-2")
print(f"band offset, gate barrier, back-plane energy: {OFFSET}, {GATE}, {BACK} eV")
print(f"mass {MASS} m_e, relative permittivity {EPS}, temperature 300 K")
print(f"kT: {well.kT*1000:.2f} meV; subband density of states: {well.dos*100:.2f} 1e12 cm^-2/eV")
print(f"trial sheet density: {well.h*n_trial.sum()*100:.2f} 1e12 cm^-2")
print(f"converged sheet density: {ns*100:.3f} 1e12 cm^-2")
print(f"subband energies E1, E2 from chemical potential: {E1:.4f}, {E2:.4f} eV")
print(f"band edge at interface, channel side: {U[well.iface]:.4f} eV")
print(f"finer grid {fine.h} nm: density {ns_f*100:.3f} 1e12 cm^-2, E1 {E1_f:.4f}, E2 {E2_f:.4f} eV")
print(f"response formula vs finite difference, relative error: {fd_error:.1e}")
print(f"lambda_max: {lam_max:.2f}; mixing limit alpha_c: {alpha_c:.4f}")
print(f"best mixing alpha: {2/(2+lam_max):.4f}, its error factor: {lam_max/(2+lam_max):.4f}")
print(f"predictor-corrector eigenvalues, min and max: {mu[0]:.4f}, {mu[-1]:.4f}")
print(f"predictor-corrector error factor: {rate_pc:.4f}")
print(f"asymptotic speed ratio to best mixing: {np.log(rate_pc)/np.log(lam_max/(2+lam_max)):.1f}")
print("PC errors from trial start (eV):", " ".join(f"{e:.1e}" for e in pc_err[:10]))
print("PC errors from empty well (eV):", " ".join(f"{e:.1e}" for e in empty_err[:10]))
print(f"PC iterations to {TOL:.0e} eV: trial {pc_count}, empty well {empty_count}")
print(f"Newton steps per PC iteration, trial start: {min(newton_trial)} to {max(newton_trial)}")
for f, err in runs.items():
    print(f"mixing at {f} alpha_c = {f*alpha_c:.4f}: iterations to {TOL:.0e} eV: {reached(err)}")
print("mixing errors at 0.5 alpha_c, iterations 0 1 2 5 10 50 100 (eV):",
      " ".join(f"{half[k]:.1e}" for k in (0, 1, 2, 5, 10, 50, 100) if k < len(half)))
print(f"mixing tail factor at 0.5 alpha_c: measured {slow_rate:.4f}, 1-alpha {1-0.5*alpha_c:.4f}")
print(f"last two errors at 0.9 alpha_c: {runs[0.9][-2]:.1e}, {runs[0.9][-1]:.1e} eV")
print(f"last two errors at 1.1 alpha_c: {runs[1.1][-2]:.1e}, {runs[1.1][-1]:.1e} eV")
print(f"near solution, 40 steps from 1e-5 eV: 0.9 alpha_c {below[-1]:.1e}, 1.1 alpha_c {above[-1]:.1e} eV")
print(f"{TRIALS} random wells, 20-600 K: PC eigenvalues from {low:.4f} to {high:.4f}")
print(f"with local exchange: density {ns_x*100:.3f} 1e12 cm^-2, E1 {E1_x:.4f}, E2 {E2_x:.4f} eV")
print(f"nonparabolic mass increase (gap {GAP} eV): {growth*100:.1f} %")
print(f"with that mass: density {ns_m*100:.3f} 1e12 cm^-2, E1 {E1_m:.4f}, E2 {E2_m:.4f} eV")
print(f"at 450 K: density {ns_h*100:.3f} 1e12 cm^-2, E1 {E1_h:.4f}, E2 {E2_h:.4f} eV")
print(f"ground-state probability in barrier: {in_barrier*100:.1f} %")
print(f"log10 of WKB transmission to gate at E1: {log_T:.1f}")
print(f"field in barrier, in channel at interface: {F_bar:.2f}, {F_ch:.2f} MV/cm")
print(f"rough breakdown field: {BREAKDOWN:.0f} MV/cm")
print("checks complete")
```

Output:

```
barrier, channel thickness: 20, 40 nm; grid 0.25 nm
polarisation charge: 2.00 uC/cm2 = 12.48 1e12 cm^-2
band offset, gate barrier, back-plane energy: 0.35, 1.3, 0.6 eV
mass 0.2 m_e, relative permittivity 10.0, temperature 300 K
kT: 25.85 meV; subband density of states: 83.55 1e12 cm^-2/eV
trial sheet density: 8.74 1e12 cm^-2
converged sheet density: 8.089 1e12 cm^-2
subband energies E1, E2 from chemical potential: -0.0879, 0.0292 eV
band edge at interface, channel side: -0.3089 eV
finer grid 0.125 nm: density 8.089 1e12 cm^-2, E1 -0.0880, E2 0.0294 eV
response formula vs finite difference, relative error: 8.2e-08
lambda_max: 24.20; mixing limit alpha_c: 0.0794
best mixing alpha: 0.0763, its error factor: 0.9237
predictor-corrector eigenvalues, min and max: -0.0000, 0.0782
predictor-corrector error factor: 0.0782
asymptotic speed ratio to best mixing: 32.1
PC errors from trial start (eV): 2.7e-01 5.0e-03 1.1e-04 8.0e-06 6.3e-07 5.0e-08 4.0e-09 3.1e-10 2.2e-11
PC errors from empty well (eV): 1.9e+00 1.5e-02 4.0e-04 2.4e-05 1.8e-06 1.4e-07 1.1e-08 8.5e-10 6.9e-11
PC iterations to 1e-06 eV: trial 4, empty well 5
Newton steps per PC iteration, trial start: 2 to 9
mixing at 0.5 alpha_c = 0.0397: iterations to 1e-06 eV: 204
mixing at 0.9 alpha_c = 0.0714: iterations to 1e-06 eV: 112
mixing at 1.1 alpha_c = 0.0873: iterations to 1e-06 eV: not reached in 600
mixing errors at 0.5 alpha_c, iterations 0 1 2 5 10 50 100 (eV): 2.7e-01 1.9e-01 1.4e-01 1.1e-01 7.6e-02 3.3e-03 8.9e-05
mixing tail factor at 0.5 alpha_c: measured 0.9557, 1-alpha 0.9603
last two errors at 0.9 alpha_c: 1.0e-06, 9.2e-07 eV
last two errors at 1.1 alpha_c: 5.7e-02, 9.1e-02 eV
near solution, 40 steps from 1e-5 eV: 0.9 alpha_c 1.3e-09, 1.1 alpha_c 1.4e-02 eV
30 random wells, 20-600 K: PC eigenvalues from -0.0963 to 0.2013
with local exchange: density 8.221 1e12 cm^-2, E1 -0.0913, E2 0.0356 eV
nonparabolic mass increase (gap 3.4 eV): 5.0 %
with that mass: density 8.112 1e12 cm^-2, E1 -0.0839, E2 0.0312 eV
at 450 K: density 8.157 1e12 cm^-2, E1 -0.0794, E2 0.0452 eV
ground-state probability in barrier: 10.4 %
log10 of WKB transmission to gate at E1: -33.2
field in barrier, in channel at interface: 0.63, 1.45 MV/cm
rough breakdown field: 3 MV/cm
checks complete
```
